\section{Hot-electron dose in a hard-switching transition}

\subsection*{General statement}

A transistor channel carries a constant current $I$ while its drain-source voltage rises linearly from zero to $V_b$ in a time $t_s$. Each electron crosses the high-field region once, in a time short enough that the voltage is fixed during the crossing. It is trapped with probability
\begin{equation}
P(V)=P_0\,e^{-V_0/V},\qquad V_0>0,\quad 0<P_0\le 1,
\label{eq:dose-law}
\end{equation}
with $P(0)=0$ as the limit $V\to0^+$. The parameters $P_0$ and $V_0$ stay fixed during the edge, so filling of the traps and release from them are left out. Charges are given as magnitudes, and $q>0$ is the elementary charge.

In a time $dt$ the charge $I\,dt$ crosses the region, and the expected trapped part is $P(V)\,I\,dt$. With $u=V/V_b=t/t_s$ and $x=V_0/V_b$, the dose per edge is
\begin{equation}
Q=P_0 I t_s\int_0^1 e^{-x/u}\,du .
\label{eq:dose-time}
\end{equation}
The exponential integrals are defined for $x>0$ by
\begin{equation}
E_n(x)=\int_1^\infty \frac{e^{-xs}}{s^n}\,ds .
\label{eq:dose-en}
\end{equation}
The substitution $s=1/u$, $du=-ds/s^2$, turns Eq.~\eqref{eq:dose-time} into
\begin{equation}
Q=P_0 I t_s\,E_2\!\left(\frac{V_0}{V_b}\right).
\label{eq:dose-result}
\end{equation}
A falling edge, $V=V_b(1-t/t_s)$, gives the same dose, because $u=1-t/t_s$ covers the same interval with the same weight.

\subsection*{A model with two classes of electrons}

A model that produces Eq.~\eqref{eq:dose-law} has one barrier of height $\Phi$ between the channel and the traps. It sorts the electrons into two classes: cold ones, with kinetic energy $\varepsilon<\Phi$, and hot ones, with $\varepsilon>\Phi$. A cold electron is never trapped, and a hot one is trapped with probability $P_0$.

The energies at voltage $V$ are assumed to follow the normalised density
\begin{equation}
f(\varepsilon;V)=\frac{1}{w}\,e^{-\varepsilon/w},\qquad w=\eta qV,\quad \varepsilon\ge 0,
\label{eq:dose-density}
\end{equation}
where $w$ is the mean energy and $\eta$ is a constant. Electrons may exchange energy with one another, so $\varepsilon$ is not bounded by $qV$. The hot fraction is
\begin{equation}
\int_\Phi^\infty f(\varepsilon;V)\,d\varepsilon
=e^{-\Phi/(\eta qV)} .
\label{eq:dose-hot}
\end{equation}
Multiplication by $P_0$ gives Eq.~\eqref{eq:dose-law} at every $V>0$, with
\begin{equation}
V_0=\frac{\Phi}{\eta q}.
\label{eq:dose-v0}
\end{equation}

\subsection*{Solution through the energy distribution}

The model can be solved without using Eq.~\eqref{eq:dose-result}. First collect all electrons that cross during the edge, then count the hot ones. Since $I$ is constant, equal times contribute equal numbers of electrons. Let $w_b=\eta qV_b$ be the mean energy at the end of the rise. The energy density of the whole collection is
\begin{equation}
g(\varepsilon)=\int_0^1\frac{1}{w_b u}\,e^{-\varepsilon/(w_b u)}\,du
=\frac{1}{w_b}\,E_1\!\left(\frac{\varepsilon}{w_b}\right),
\label{eq:dose-g}
\end{equation}
again by $s=1/u$. With $y=\varepsilon/w_b$, the hot fraction of the collection is
\begin{equation}
\int_\Phi^\infty g(\varepsilon)\,d\varepsilon
=\int_{\Phi/w_b}^\infty E_1(y)\,dy
=\int_1^\infty\frac{e^{-\Phi s/w_b}}{s^2}\,ds
=E_2\!\left(\frac{\Phi}{w_b}\right).
\label{eq:dose-energy}
\end{equation}
The order of integration may be exchanged because the integrand is positive. The charge that crosses is $It_s$, and a fraction $P_0$ of its hot part is trapped. Hence
\begin{equation}
Q=P_0 I t_s\,E_2\!\left(\frac{\Phi}{\eta qV_b}\right).
\label{eq:dose-model}
\end{equation}
By Eq.~\eqref{eq:dose-v0} this is Eq.~\eqref{eq:dose-result}. The barrier and the heating constant enter the dose through the ratio $\Phi/\eta$ alone.

\subsection*{High characteristic voltage}

Integration of Eq.~\eqref{eq:dose-en} by parts gives
\begin{equation}
E_2(x)=\frac{e^{-x}}{x}-\frac{2}{x}\,E_3(x).
\label{eq:dose-parts}
\end{equation}
For $s\ge1$ the factor $s^{-3}$ is at most 1, so $0<E_3(x)<e^{-x}/x$. Therefore
\begin{equation}
1-\frac{2}{x}<x\,e^{x}E_2(x)<1 .
\label{eq:dose-bounds}
\end{equation}
Both bounds tend to 1 as $x\to\infty$, which proves
\begin{equation}
Q\simeq P_0 I t_s\,\frac{V_b}{V_0}\,e^{-V_0/V_b}
\qquad (V_0\gg V_b).
\label{eq:dose-asym}
\end{equation}
The leading form lies above the dose at every finite $x$. The table gives the ratio of the dose to its leading form, together with the lower bound.

\begin{center}
\begin{tabular}{ccc}
\hline
$V_0/V_b$ & $x e^x E_2(x)$ & $1-2/x$\\
\hline
5 & 0.739 & 0.600\\
10 & 0.844 & 0.800\\
20 & 0.913 & 0.900\\
40 & 0.953 & 0.950\\
\hline
\end{tabular}
\end{center}

The prefactor $V_b/V_0$ has a meaning in time. If the voltage stood at $V_b$ for a time $t_{\mathrm{eff}}$, the dose would be $P_0It_{\mathrm{eff}}e^{-x}$. Equating this to Eq.~\eqref{eq:dose-result} gives
\begin{equation}
t_{\mathrm{eff}}=t_s\,e^xE_2(x),
\label{eq:dose-teff}
\end{equation}
which approaches $t_sV_b/V_0$ for large $x$.

\subsection*{Numbers for one edge}

Consider a model gallium nitride transistor that switches 48~V at 20~A in 2~ns. The barrier $\Phi=$ 2~eV, the heating constant $\eta=$ 0.01 and the trapping probability of a hot electron $P_0=$ 10⁻⁶ are assumed. The doses below therefore belong to the model.

The mean energy at the end of the rise is $w_b=$ 0.480~eV. The characteristic voltage is $V_0=$ 200~V, so that $x=$ 4.17. The hot fraction of all electrons that cross during the edge follows in two ways:
\begin{itemize}
\item the voltage integral in Eq.~\eqref{eq:dose-time} gives 0.0026277;
\item the energy integral in Eq.~\eqref{eq:dose-energy} gives 0.0026277.
\end{itemize}
The two agree, as Eqs.~\eqref{eq:dose-result} and~\eqref{eq:dose-model} require.

The charge that crosses is 4.00 × 10⁻⁸~C. Of this, the trapped dose is $Q=$ 1.05 × 10⁻¹⁶~C, or 656 electrons on average. The leading form, Eq.~\eqref{eq:dose-asym}, gives 1.49 × 10⁻¹⁶~C, which is 41.6 per cent above the dose.  The equivalent time at full voltage is $t_{\mathrm{eff}}=$ 0.339~ns.

The response to a change of the switched voltage follows from $dE_2/dx=-E_1$. At fixed $I$, $t_s$, $P_0$ and $V_0$,
\begin{equation}
\frac{d\ln Q}{d\ln V_b}=\frac{x\,E_1(x)}{E_2(x)} .
\label{eq:dose-slope}
\end{equation}
For the model edge this exponent is 4.90, while the leading form gives $1+x=$ 5.17. A small relative increase of $V_b$ is multiplied by this exponent in the dose. The same relative increase of $I$ or $t_s$ enters with exponent 1.